**Electron shear stress on a film surface and force per step**

**Statement**

A current flows along a metal film of thickness d. Each surface reflects a fraction p of the arriving electrons specularly and the rest diffusely. In the thick-film limit of the Fuchs model, scattering at one surface delivers to it a parallel momentum per unit area and time of magnitude

S = (3/16)(1 − p) ħk_F j/e.  (1)

This shear stress points along the electron drift, opposite to the current. Two such surfaces raise the resistivity ρ above its bulk value ρ₀ by

(ρ − ρ₀)/ρ₀ = (3/8)(1 − p) l/d  (2)

to first order in l/d. If straight steps of mean spacing s, crossed at right angles by the current, cause all of the diffuse scattering, the mean force per unit length of step is

F = sS = (3/16)(1 − p) s ħk_F j/e.  (3)

Here k_F is the Fermi wavenumber, l the bulk mean free path and e > 0 the elementary charge, so that an electron carries −e. The symbol j denotes σ₀E, the current density of the bulk metal in the same field E, with σ₀ = 1/ρ₀.

**Premises**

1. The conduction electrons are free, with mass m, density n and a sharp spherical Fermi surface. Hence k_F = (3π²n)^(1/3), the Fermi velocity is v_F = ħk_F/m and the Fermi energy is ε_F = mv_F²/2.

2. Scattering in the bulk is described by one relaxation time τ, and l = v_Fτ.

3. The film fills 0 < z < d. The field E > 0 is uniform and points along +x. The state is steady, uniform in x and y, and linear in E.

4. Both surfaces have the same p, with 0 ≤ p < 1, independent of the direction of arrival. Specular reflection reverses v_z and keeps v_x. The diffuse fraction returns with the equilibrium distribution, which carries no mean parallel momentum.

5. For equation (3), the steps run along y and the terraces between them reflect specularly. The parameter p describes the surface averaged over many steps.

S and F are the forces due to electron scattering (the wind force). The direct force of the field on the ions is a separate term and is not included.

**Proof**

*Step 1: the distribution in the bulk.* Write the distribution as f = f₀ + g, where f₀(ε) is the equilibrium function and g is linear in E. The force on an electron is −eE, and ∂f₀/∂p_x = v_x f₀′, with p_x the x momentum and f₀′ = df₀/dε. The linearised Boltzmann equation is therefore

v_z ∂g/∂z + g/τ = eE v_x f₀′.  (4)

Far from the surfaces g does not depend on z, which gives

g_b = eEτ v_x f₀′.  (5)

For a sharp Fermi surface −f₀′ = δ(ε − ε_F). A sum over states weighted with −f₀′ is then D⟨…⟩, where ⟨…⟩ is the average over all directions on the Fermi sphere and D is the density of states per volume, both spins included. Since the number of states below energy ε grows as ε^(3/2),

D = 3n/(2ε_F) = 3n/(mv_F²).  (6)

The current density follows with ⟨v_x²⟩ = v_F²/3:

j = −e Σ v_x g_b = e²Eτ D v_F²/3 = ne²τE/m.  (7)

Here Σ denotes the sum over states per volume. Thus σ₀ = ne²τ/m. Multiplying E = mj/(ne²τ) by nel = nev_Fτ gives a relation used below:

neEl = mv_F j/e = ħk_F j/e.  (8)

*Step 2: the momentum that arrives.* Consider the surface z = 0. Electrons with v_z < 0 reach it. In a thick film they come from the interior and carry g_b; Step 4 proves this limit. They bring x momentum to unit area at the rate

Π = Σ(v_z < 0) |v_z| mv_x g_b = −eEτ m D ⟨|v_z| v_x²⟩₋,  (9)

where the subscript means that directions with v_z > 0 count as zero in the average over the full sphere. Let μ = |v_z|/v_F, and let φ be the azimuth about the surface normal, so that v_x² = v_F²(1 − μ²)cos²φ. Then

⟨|v_z| v_x²⟩₋ = (v_F³/4π) ∫₀^{2π} cos²φ dφ ∫₀¹ μ(1 − μ²) dμ
= (v_F³/4π) · π · (1/4) = v_F³/16.  (10)

Inserting (6) and (10) in (9) gives

Π = −(3/16) neEτv_F = −(3/16) neEl.  (11)

The minus sign shows that the momentum points along −x, the direction of electron drift.

The same factor follows from counting arrivals. To first order in E, g_b shifts the Fermi sphere rigidly by the drift velocity, whose magnitude is u = j/(ne). The undisturbed sphere sends n⟨|v_z|⟩₋ electrons per area and time to the surface, with the mean taken over the filled sphere. Its mean speed is 3v_F/4, and an isotropic gas delivers one quarter of density times mean speed, so the arrival rate is 3nv_F/16. Each arrival brings, on average, a drift momentum mu. The product is (3/16)nmv_Fu = (3/16)ħk_F j/e, in agreement with (11) and (8).

*Step 3: the momentum that stays.* The specular fraction leaves with unchanged v_x and carries pΠ away. The diffuse fraction carries away none. Particle number is conserved, because g is odd in v_x and so adds nothing to the number of arrivals. The surface retains (1 − p)Π, and its magnitude is

S = (3/16)(1 − p) neEl = (3/16)(1 − p) ħk_F j/e,

which is equation (1).

*Step 4: the thick-film limit.* For finite d, the solution of (4) for electrons moving away from z = 0 is

g₊(z) = g_b[1 − A exp(−z/(τ|v_z|))].  (12)

Mirror symmetry about the middle of the film gives, for those moving towards z = 0,

g₋(z) = g_b[1 − A exp(−(d − z)/(τ|v_z|))].  (13)

At z = 0 the condition is g₊ = p g₋. With q = exp(−d/(lμ)) it reads 1 − A = p(1 − Aq), so

A = (1 − p)/(1 − pq).  (14)

The arriving distribution is therefore

g₋(0) = g_b(1 − Aq) = g_b(1 − q)/(1 − pq).  (15)

Repeating Steps 2 and 3 with g₋(0) in place of g_b gives the stress at any thickness:

S_d = (3/4)(1 − p) neEl ∫₀¹ μ(1 − μ²) (1 − q)/(1 − pq) dμ.  (16)

The last fraction in the integrand differs from 1 by

1 − (1 − q)/(1 − pq) = q(1 − p)/(1 − pq) ≤ q ≤ exp(−d/l).  (17)

The first inequality holds because 1 − pq ≥ 1 − p, the second because μ ≤ 1. The integral without the fraction is 1/4. Hence, at fixed E,

0 ≤ (S − S_d)/S ≤ exp(−d/l),  (18)

and S_d tends to (1) as d/l grows.

*Step 5: the resistivity.* Multiply (4) by mv_x, sum over states and integrate over z from 0 to d. The three terms are as follows.

- The first gives the flux of x momentum in the +z direction at z = d minus that at z = 0. Each surface receives momentum of magnitude S_d along −x. The flux is therefore −S_d at z = d and +S_d at z = 0, and the difference is −2S_d.
- The second gives −mJ/(eτ), where J is the local current density integrated over the thickness.
- The right side gives −eEmD(v_F²/3)d = −neEd.

After a change of sign, the momentum balance is

neEd = mJ/(eτ) + 2S_d.  (19)

The field's momentum supply equals the loss to bulk scattering plus the loss to the two surfaces. Dividing by neEd and using (7) gives the film conductivity σ = J/(Ed):

σ/σ₀ = 1 − 2S_d/(neEd).  (20)

By (18), S_d may be replaced by S with an error that vanishes exponentially in d/l. Then

σ/σ₀ = 1 − a, with a = (3/8)(1 − p) l/d.  (21)

The film resistivity is ρ = 1/σ, so (ρ − ρ₀)/ρ₀ = a/(1 − a) = a + O(a²), which is (2). The factor 3/8 is twice the 3/16 of a single surface.

Equation (21) also relates j to the mean current density J/d of the film: J/d = j(1 − a). Using J/d in place of j in (1) changes S at first order in l/d.

*Step 6: the force per step.* Take a surface rectangle of length L along the steps and width W across them, with W much larger than s. It contains W/s steps, whose total length is LW/s. The force on the rectangle is SLW. Specular terraces receive no parallel momentum, so the steps receive all of it:

F · LW/s = SLW, hence F = sS.

This proves (3). ∎

**Two equivalent forms**

Define w = (1 − p)s, the diffuse width per step. Equation (3) becomes

F = (3/16) w ħk_F j/e.  (22)

At fixed p the force per length is proportional to s. If instead each step has a fixed w, then 1 − p = w/s and F does not depend on s.

Let atomic sites lie along the step at spacing b and share the force equally. Each site feels Fb. Writing this force as Z_w eE and using (8) gives

Z_w = (3/16)(1 − p) n l s b.  (23)

Since the force opposes E, the signed wind valence of a step site is −Z_w.

**Illustration: a model stepped Au(111) film**

The film has thickness d = 400 nm and mean step spacing s = 5 nm, and the field is such that j = 10¹⁰ A/m². The electron parameters are those of a model: assumed density n = 6 × 10²² cm⁻³, assumed mean free path l = 40 nm and assumed specularity p = 0.9. The assumed site spacing along a step is b = 0.3 nm. The results below belong to this model.

1. The Fermi wavenumber is k_F = (3π²n)^(1/3) = 12.1 nm⁻¹.

2. Equation (1) gives the shear stress on one surface, S = 1490 Pa.

3. Equation (3) gives the force per step length, F = 7.47 × 10⁻⁶ N/m. The diffuse width per step is w = 0.500 nm.

4. The force per step site is Fb = 2.24 × 10⁻¹⁵ N. The field from (8) is E = 207 V/m, and (23) gives Z_w = 67.5.

5. Equation (2) gives a relative rise in resistivity of 0.00375. By (18), the finite thickness lowers the stress at this field by a fraction of at most exp(−d/l) = 4.5 × 10⁻⁵.

The electrons thus push each step of the model film along their drift, against the current, with a force of 7.47 × 10⁻⁶ newtons per metre of step.